# Even-odd preconditioning of the Wilson matrix and its conjugate-gradient gain: verification in Python

```python
"""Even-odd preconditioning of the Wilson matrix M = 1 - kappa H.

Result under test: on a periodic lattice with even extents,
    det M = det S,   S = 1 - kappa^2 H_oe H_eo   (Schur complement, odd sites),
and conjugate gradient on the normal equations needs fewer iterations for S
than for M near the critical hopping kappa_c.

H       : sum over directions of (1-gamma) T + (1+gamma) T^dagger
T       : forward shift with U(1) link phase;  e, o : even and odd sites
kappa_c : 1 / (largest real eigenvalue of H);  eps = 1 - kappa/kappa_c
K       : condition number (largest / smallest singular value)
a       : lattice spacing
subtracted mass, in energy units: (hbar c/a)(1/(2 kappa)-1/(2 kappa_c));
          at finite a this is not the rest energy from the propagator pole
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import LinearOperator, eigs, eigsh, splu
from scipy import constants as const

rng = np.random.default_rng(2024)
s1 = np.array([[0, 1], [1, 0]], complex)
s2 = np.array([[0, -1j], [1j, 0]])
s3 = np.diag([1.0 + 0j, -1.0])
GAMMA_2D = [s1, s2]
GAMMA_4D = [np.kron(s1, s) for s in (s1, s2, s3)] + [np.kron(s2, np.eye(2))]


def hopping_matrix(phases, gammas):
    shape = phases.shape[1:]
    n_sites = int(np.prod(shape))
    index = np.arange(n_sites).reshape(shape)
    one = np.eye(gammas[0].shape[0])
    size = n_sites * len(one)
    H = sp.csr_matrix((size, size), dtype=complex)
    for mu, g in enumerate(gammas):
        forward = np.roll(index, -1, axis=mu).ravel()
        T = sp.csr_matrix((np.exp(1j * phases[mu].ravel()),
                           (index.ravel(), forward)), shape=(n_sites, n_sites))
        H = H + sp.kron(T, one - g, format="csr")
        H = H + sp.kron(T.conj().T, one + g, format="csr")
    return H.tocsr()


def parity_sets(shape, n_spin):
    parity = np.repeat(np.indices(shape).sum(axis=0).ravel() % 2, n_spin)
    return np.flatnonzero(parity == 0), np.flatnonzero(parity == 1)


def flux_background(L, noise):
    """Link phases with one flux quantum plus Gaussian noise."""
    F = 2 * np.pi / L**2
    x, y = np.indices((L, L))
    phases = np.array([-F * y, np.where(y == L - 1, F * L * x, 0.0)])
    return phases + noise * rng.standard_normal(phases.shape)


def plaquette_angles(p):
    angle = p[0] + np.roll(p[1], -1, 0) - np.roll(p[0], -1, 1) - p[1]
    return np.angle(np.exp(1j * angle))


def same_determinant(A, B, tol=1e-9):
    (sa, la), (sb, lb) = np.linalg.slogdet(A), np.linalg.slogdet(B)
    return abs(sa - sb) < tol and abs(la - lb) < tol


# ---------- dense tests on a small interacting lattice ----------
noise = 0.25
L_small, kappa = 8, 0.23
phases = flux_background(L_small, noise)
assert abs(plaquette_angles(phases).sum() / (2 * np.pi) - 1) < 1e-9
H = hopping_matrix(phases, GAMMA_2D).toarray()
even, odd = parity_sets((L_small, L_small), 2)
N = len(H)
Heo, Hoe = H[np.ix_(even, odd)], H[np.ix_(odd, even)]


def dense_pair(k):
    return np.eye(N) - k * H, np.eye(N // 2) - k**2 * Hoe @ Heo


M, S = dense_pair(kappa)
assert same_determinant(M, S)
logdet_M, logdet_S = np.linalg.slogdet(M)[1], np.linalg.slogdet(S)[1]
gamma5 = np.kron(np.eye(N // 2), s3)
assert np.allclose(gamma5 @ M @ gamma5, M.conj().T)
assert np.linalg.norm(H, 2) <= 4 + 1e-10
inverse_block = np.linalg.inv(M)[np.ix_(odd, odd)]
assert np.allclose(inverse_block, np.linalg.inv(S), atol=1e-9)

# general site-diagonal block: the even-block determinant is a needed factor
A = np.kron(np.diag(1.5 + 0.2 * rng.random(N // 2)), np.eye(2)) + 0.1 * gamma5
Aee, Aoo = A[np.ix_(even, even)], A[np.ix_(odd, odd)]
schur_A = Aoo - kappa**2 * Hoe @ np.linalg.solve(Aee, Heo)
log_full = np.linalg.slogdet(A - kappa * H)[1]
log_schur = np.linalg.slogdet(schur_A)[1]
log_even = np.linalg.slogdet(Aee)[1]
assert abs(log_full - log_schur - log_even) < 1e-9
assert abs(log_full - log_schur) > 1

# spectrum of S from the spectrum of H
lam, vec = np.linalg.eig(H)
predicted = (1 - kappa * lam) * (1 + kappa * lam)
distance = abs(predicted[:, None] - np.linalg.eigvals(S)[None, :])
assert distance.min(axis=1).max() < 1e-6
assert distance.min(axis=0).max() < 1e-6

# critical hopping: sign change of det M, and singular-value ratio there
real_modes = np.flatnonzero(abs(lam.imag) < 1e-9)
best = real_modes[np.argmax(lam[real_modes].real)]
kc_small = 1 / lam[best].real
sign_below = np.linalg.slogdet(dense_pair(kc_small * 0.999)[0])[0].real
sign_above = np.linalg.slogdet(dense_pair(kc_small * 1.001)[0])[0].real
assert sign_below > 0.99 and sign_above < -0.99
v = vec[:, best] / np.linalg.norm(vec[:, best])
odd_weight = np.linalg.norm(v[odd])**2
Mc, Sc = dense_pair(kc_small * (1 - 1e-5))
sigma_ratio = (np.linalg.svd(Sc, compute_uv=False)[-1]
               / np.linalg.svd(Mc, compute_uv=False)[-1])
assert abs(sigma_ratio * odd_weight - 1) < 2e-3

# an odd periodic extent has same-parity hops, so the identity fails in general
H5 = hopping_matrix(flux_background(5, noise), GAMMA_2D).toarray()
e5, o5 = parity_sets((5, 5), 2)
S5 = np.eye(len(o5)) - kappa**2 * H5[np.ix_(o5, e5)] @ H5[np.ix_(e5, o5)]
odd_extent_error = (np.linalg.slogdet(np.eye(50) - kappa * H5)[1]
                    - np.linalg.slogdet(S5)[1])
assert abs(odd_extent_error) > 1e-3

# ---------- free field: condition numbers from dense singular values ----------
free_eps = 0.1
free_rows = []
for d, L, gammas in ((2, 8, GAMMA_2D), (4, 4, GAMMA_4D)):
    shape = (L,) * d
    Hf = hopping_matrix(np.zeros((d,) + shape), gammas).toarray()
    ef, of = parity_sets(shape, len(gammas[0]))
    k = (1 - free_eps) / (2 * d)
    sm = np.linalg.svd(np.eye(len(Hf)) - k * Hf, compute_uv=False)
    Sf = np.eye(len(of)) - k**2 * Hf[np.ix_(of, ef)] @ Hf[np.ix_(ef, of)]
    ss = np.linalg.svd(Sf, compute_uv=False)
    KM, KS = sm[0] / sm[-1], ss[0] / ss[-1]
    assert np.isclose(KM, (2 - free_eps) / free_eps, rtol=1e-8)
    assert np.isclose(KS, (1 + (1 - free_eps)**2 / d)
                      / (free_eps * (2 - free_eps)), rtol=1e-8)
    assert np.isclose(sm[-1] / (2 * k), 1 / (2 * k) - d, rtol=1e-8)
    free_rows.append((d, KM, KS, KM / KS, 4 / (1 + 1 / d)))

# ---------- large lattice: critical hopping and iteration counts ----------
L = 48
phases = flux_background(L, noise)
plaq = plaquette_angles(phases)
charge = plaq.sum() / (2 * np.pi)
assert abs(charge - 1) < 1e-9
H = hopping_matrix(phases, GAMMA_2D)
Hd = H.conj().T.tocsr()
even, odd = parity_sets((L, L), 2)
Heo, Hoe = H[even][:, odd].tocsr(), H[odd][:, even].tocsr()
Heod, Hoed = Heo.conj().T.tocsr(), Hoe.conj().T.tocsr()
N = H.shape[0]
assert H.nnz == Heo.nnz + Hoe.nnz   # equal hopping work per application

# No real eigenvalue exceeds 4, so the real one nearest to 4 is the largest.
start = rng.standard_normal(N) + 0j
near = eigs(H.tocsc(), k=10, sigma=4.0, v0=start, return_eigenvectors=False)
real_near = near[abs(near.imag) < 1e-8].real
assert len(real_near) > 0
kappa_c = 1 / real_near.max()


def cg_normal(apply, apply_dag, b, stop):
    """CG on A^dagger A x = A^dagger b, stopped on the norm of b - A x."""
    x, r = np.zeros_like(b), b.copy()
    z = apply_dag(r)
    p, zz = z.copy(), np.vdot(z, z).real
    for n in range(1, 20001):
        w = apply(p)
        alpha = zz / np.vdot(w, w).real
        x += alpha * p
        r -= alpha * w
        if np.linalg.norm(r) <= stop:
            return x, n
        z = apply_dag(r)
        zz_new = np.vdot(z, z).real
        p = z + (zz_new / zz) * p
        zz = zz_new
    raise RuntimeError("conjugate gradient did not converge")


def singular_edges(apply, apply_dag, solve, solve_dag, n):
    """Largest, smallest and second smallest singular value."""
    v0 = start[:n]
    direct = LinearOperator((n, n), dtype=complex,
                            matvec=lambda v: apply_dag(apply(v)))
    inverse = LinearOperator((n, n), dtype=complex,
                             matvec=lambda v: solve(solve_dag(v)))
    top = eigsh(direct, k=1, ncv=40, tol=1e-5, v0=v0,
                return_eigenvectors=False)
    low = eigsh(inverse, k=3, ncv=20, tol=1e-8, v0=v0,
                return_eigenvectors=False)
    low = np.sort(1 / np.sqrt(low))
    return np.sqrt(top[0]), low[0], low[1]


def iteration_bound(edges, reduction):
    """Better of the plain bound and the bound with one isolated low mode."""
    K, K2 = edges[0] / edges[1], edges[0] / edges[2]
    plain = np.log(2 * reduction) / np.log((K + 1) / (K - 1))
    isolated = 1 + np.log(2 * K**2 * reduction) / np.log((K2 + 1) / (K2 - 1))
    return int(np.ceil(min(plain, isolated)))


spacing_angstrom = 0.001
spacing = spacing_angstrom * const.angstrom
energy_scale = const.hbar * const.c / spacing / const.e
hartree_eV = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius")
scale_hartree = 1 / const.alpha / (spacing / bohr)   # c/a in atomic units
assert np.isclose(scale_hartree * hartree_eV, energy_scale, rtol=1e-8)

tolerance = 1e-8
sources = [rng.standard_normal(N) + 1j * rng.standard_normal(N)
           for _ in range(3)]
rows = []
for eps in (0.2, 0.1, 0.05, 0.02, 0.01, 0.001):
    k = kappa_c * (1 - eps)
    lu = splu((sp.identity(N, dtype=complex) - k * H).tocsc())

    def m(v): return v - k * (H @ v)
    def m_dag(v): return v - k * (Hd @ v)
    def s(v): return v - k**2 * (Hoe @ (Heo @ v))
    def s_dag(v): return v - k**2 * (Heod @ (Hoed @ v))

    def odd_solve(v, mode):
        full = np.zeros(N, complex)
        full[odd] = v
        return lu.solve(full, mode)[odd]

    edges_M = singular_edges(m, m_dag, lambda v: lu.solve(v),
                             lambda v: lu.solve(v, "H"), N)
    edges_S = singular_edges(s, s_dag, lambda v: odd_solve(v, "N"),
                             lambda v: odd_solve(v, "H"), N // 2)
    assert edges_S[1] >= edges_M[1] * (1 - 1e-6)
    counts, bounds = [], []
    for b in sources:
        stop = tolerance * np.linalg.norm(b)
        x, n_full = cg_normal(m, m_dag, b, stop)
        rhs = b[odd] + k * (Hoe @ b[even])
        xo, n_schur = cg_normal(s, s_dag, rhs, stop)
        y = np.zeros(N, complex)
        y[odd], y[even] = xo, b[even] + k * (Heo @ xo)
        for solution in (x, y):
            assert np.linalg.norm(b - m(solution)) < 1.01 * stop
        bound_M = iteration_bound(edges_M, 1 / tolerance)
        bound_S = iteration_bound(edges_S, np.linalg.norm(rhs) / stop)
        assert n_full <= bound_M and n_schur <= bound_S
        counts.append((n_full, n_schur))
        bounds.append((bound_M, bound_S))
    nM, nS = np.mean(counts, axis=0)
    assert nM / nS > 1.5
    rest = energy_scale * (1 / (2 * k) - 1 / (2 * kappa_c))
    rows.append((eps, k, rest, edges_M, edges_S, nM, nS,
                 max(q[0] for q in bounds), max(q[1] for q in bounds)))

# close to kappa_c the condition number grows much faster than the count
K_growth = (rows[-1][3][0] / rows[-1][3][1]) / (rows[-2][3][0] / rows[-2][3][1])
n_growth = rows[-1][5] / rows[-2][5]
assert K_growth > 5 and n_growth < 2

print("Quantities without a unit are pure numbers.")
print(f"8x8 test: kappa = {kappa}, link noise = {noise} rad")
print(f"  ln|det M| = {logdet_M:.10f}")
print(f"  ln|det S| = {logdet_S:.10f}")
print(f"  kappa_c = {kc_small:.6f}, det sign below/above = "
      f"{sign_below:+.0f}/{sign_above:+.0f}")
print(f"  odd-site weight of critical mode = {odd_weight:.5f}")
print(f"  sigma_min(S)/sigma_min(M) near kappa_c = {sigma_ratio:.5f}")
print(f"  site-diagonal block A: ln|det full| = {log_full:.6f}")
print(f"    ln|det Schur| = {log_schur:.6f}, ln|det A_ee| = {log_even:.6f}")
print(f"5x5 lattice: ln|det M| - ln|det S| = {odd_extent_error:.5f}")
for d, KM, KS, ratio, limit in free_rows:
    print(f"Free d={d}, eps={free_eps}: K_M={KM:.3f}, K_S={KS:.3f}")
    print(f"  K_M/K_S = {ratio:.4f}, limit eps->0 = {limit:.4f}")
print(f"Large lattice: {L}x{L} sites, dimension of M = {N}")
print(f"  flux quanta = {charge:.3f}, mean cos(plaquette) = "
      f"{np.cos(plaq).mean():.4f}")
print(f"  kappa_c = {kappa_c:.7f} (free value {1 / 4:.4f})")
print(f"  spacing a = {spacing_angstrom} angstrom")
print(f"  hbar c/a = {energy_scale:.1f} eV")
print(f"  nonzeros used per application: M {H.nnz}, S {Heo.nnz + Hoe.nnz}")
print(f"  relative residual at stop = {tolerance:.0e}, sources = {len(sources)}")
for eps, k, rest, eM, eS, nM, nS, bM, bS in rows:
    print(f"eps={eps}: kappa={k:.6f}, subtracted mass={rest:.1f} eV")
    print(f"  M: sigma max/min/2nd = {eM[0]:.4f}/{eM[1]:.6f}/{eM[2]:.5f}, "
          f"K={eM[0] / eM[1]:.2f}")
    print(f"  S: sigma max/min/2nd = {eS[0]:.4f}/{eS[1]:.6f}/{eS[2]:.5f}, "
          f"K={eS[0] / eS[1]:.2f}")
    print(f"  iterations M={nM:.1f} (bound {bM}), S={nS:.1f} (bound {bS})")
    print(f"  gain={nM / nS:.3f}, K_M/K_S={eM[0] / eM[1] * eS[1] / eS[0]:.3f}")
print(f"From eps=0.01 to 0.001: K_M grows x{K_growth:.2f}, "
      f"iterations x{n_growth:.3f}")
print(f"Subtracted mass at eps=0.01 = {rows[-2][2] / hartree_eV:.2f} hartree")
print("all tests passed")
```

Output:

```
Quantities without a unit are pure numbers.
8x8 test: kappa = 0.23, link noise = 0.25 rad
  ln|det M| = 2.1083753594
  ln|det S| = 2.1083753594
  kappa_c = 0.262731, det sign below/above = +1/-1
  odd-site weight of critical mode = 0.49969
  sigma_min(S)/sigma_min(M) near kappa_c = 2.00125
  site-diagonal block A: ln|det full| = 59.595139
    ln|det Schur| = 30.315118, ln|det A_ee| = 29.280020
5x5 lattice: ln|det M| - ln|det S| = 0.32074
Free d=2, eps=0.1: K_M=19.000, K_S=7.395
  K_M/K_S = 2.5694, limit eps->0 = 2.6667
Free d=4, eps=0.1: K_M=19.000, K_S=6.329
  K_M/K_S = 3.0021, limit eps->0 = 3.2000
Large lattice: 48x48 sites, dimension of M = 4608
  flux quanta = 1.000, mean cos(plaquette) = 0.8813
  kappa_c = 0.2566135 (free value 0.2500)
  spacing a = 0.001 angstrom
  hbar c/a = 1973269.8 eV
  nonzeros used per application: M 36864, S 36864
  relative residual at stop = 1e-08, sources = 3
eps=0.2: kappa=0.205291, subtracted mass=961207.0 eV
  M: sigma max/min/2nd = 1.8111/0.197045/0.19864, K=9.19
  S: sigma max/min/2nd = 1.3659/0.355882/0.35882, K=3.84
  iterations M=82.0 (bound 88), S=34.0 (bound 36)
  gain=2.412, K_M/K_S=2.395
eps=0.1: kappa=0.230952, subtracted mass=427203.1 eV
  M: sigma max/min/2nd = 1.9128/0.098131/0.10235, K=19.49
  S: sigma max/min/2nd = 1.4663/0.186901/0.19499, K=7.85
  iterations M=165.3 (bound 187), S=67.0 (bound 74)
  gain=2.468, K_M/K_S=2.485
eps=0.05: kappa=0.243783, subtracted mass=202359.4 eV
  M: sigma max/min/2nd = 1.9636/0.048942/0.05802, K=40.12
  S: sigma max/min/2nd = 1.5216/0.095591/0.11336, K=15.92
  iterations M=294.3 (bound 384), S=117.3 (bound 151)
  gain=2.509, K_M/K_S=2.521
eps=0.02: kappa=0.251481, subtracted mass=78465.9 eV
  M: sigma max/min/2nd = 1.9941/0.019542/0.03775, K=102.04
  S: sigma max/min/2nd = 1.5563/0.038731/0.07484, K=40.18
  iterations M=425.0 (bound 751), S=167.3 (bound 275)
  gain=2.540, K_M/K_S=2.539
eps=0.01: kappa=0.254047, subtracted mass=38836.6 eV
  M: sigma max/min/2nd = 2.0043/0.009765/0.03403, K=205.25
  S: sigma max/min/2nd = 1.5682/0.019446/0.06777, K=80.64
  iterations M=467.7 (bound 878), S=184.0 (bound 322)
  gain=2.542, K_M/K_S=2.545
eps=0.001: kappa=0.256357, subtracted mass=3848.7 eV
  M: sigma max/min/2nd = 2.0135/0.000976/0.03281, K=2063.16
  S: sigma max/min/2nd = 1.5790/0.001952/0.06563, K=808.99
  iterations M=541.3 (bound 1056), S=211.7 (bound 391)
  gain=2.557, K_M/K_S=2.550
From eps=0.01 to 0.001: K_M grows x10.05, iterations x1.158
Subtracted mass at eps=0.01 = 1427.22 hartree
all tests passed
```
